# Two hydrogen atoms at vanishing separation: ZBL against the united atom: a program that tests the result

```python
"""Short-range constant of the H-H interaction: ZBL versus the united atom.

Result under test: V(R) = e^2/R + C + ... as R -> 0, where
  ZBL:           C = e^2 phi'(0)/a
  singlet H + H: C = E(He ground state) - 2 E(H)
and the electronic energy starts as E(He) + (pi/3) e^2 rho(0) R^2.
R: nuclear separation; phi: ZBL screening function; a: its length;
rho(0): density of both electrons at the helium nucleus.
Internal units are hartree and bohr. Nuclei are fixed points and the
Hamiltonian is nonrelativistic.
"""
from functools import lru_cache
from math import factorial
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto

mp.mp.dps = 40
HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]
BOHR_NM = const.physical_constants['Bohr radius'][0] * 1e9
E_H = -0.5

# ---------- ZBL potential ----------
weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
rates = np.array([3.2, 0.9423, 0.4029, 0.2016])
a_zbl = 0.8854 / (1**0.23 + 1**0.23)
phi0 = weights.sum()
phi1 = -(weights * rates).sum()
phi2 = (weights * rates**2).sum()
C_zbl = phi1 / a_zbl
slope_zbl = phi2 / (2 * a_zbl**2)


def v_zbl(R):
    return float(np.sum(weights * np.exp(-rates * R / a_zbl)) / R)


def zbl_without_pole(R):
    """High-precision potential minus its own 1/R pole."""
    R = mp.mpf(R)
    total = mp.mpf(0)
    for c, d in zip(weights, rates):
        total += mp.mpf(c) * (mp.exp(-mp.mpf(d) * R / mp.mpf(a_zbl)) - 1)
    return total / R


near, far = zbl_without_pole('1e-8'), zbl_without_pole('2e-8')
assert abs(float(2 * near - far) - C_zbl) < 1e-10
assert abs(float((far - near) / mp.mpf('1e-8')) - slope_zbl) < 1e-5

# ---------- Helium with explicit electron-electron distance ----------
# s = r1+r2, t = r2-r1, u = r12; basis s^l t^m u^n exp(-k s), m even.


@lru_cache(None)
def integral(i, j, n):
    """Integral of s^i t^j u^n exp(-2s) over 0 < t < u < s."""
    top = mp.mpf(factorial(i + j + n + 2))
    return top / ((j + 1) * (j + n + 2) * mp.mpf(2)**(i + j + n + 3))


def bracket(f, g, weight):
    """Integral of f*g*weight; each is a list of (coefficient, powers)."""
    total = mp.mpf(0)
    for cf, pf in f:
        for cg, pg in g:
            for cw, pw in weight:
                powers = [x + y + z for x, y, z in zip(pf, pg, pw)]
                total += cf * cg * cw * integral(*powers)
    return total


def derivatives(l, m, n):
    """s, t and u derivatives with exp(-s) divided out."""
    ds = [(-1, (l, m, n))] + ([(l, (l - 1, m, n))] if l else [])
    dt = [(m, (l, m - 1, n))] if m else []
    du = [(n, (l, m, n - 1))] if n else []
    return ds, dt, du


VOLUME = [(1, (2, 0, 1)), (-1, (0, 2, 1))]
CROSS_S = [(1, (1, 0, 2)), (-1, (1, 2, 0))]
CROSS_T = [(1, (2, 1, 0)), (-1, (0, 1, 2))]
POTENTIAL = [(-8, (1, 0, 1)), (1, (2, 0, 0)), (-1, (0, 2, 0))]
MAX_DEGREE = 5
terms = [(l, m, g - l - m) for g in range(MAX_DEGREE + 1)
         for m in range(0, g + 1, 2) for l in range(g - m + 1)]
size = len(terms)
overlap, kinetic, potential, contact = [mp.matrix(size) for _ in range(4)]
for i in range(size):
    fi, (si, ti, ui) = [(1, terms[i])], derivatives(*terms[i])
    for j in range(i + 1):
        fj, (sj, tj, uj) = [(1, terms[j])], derivatives(*terms[j])
        kin = sum(bracket(x, y, VOLUME)
                  for x, y in ((si, sj), (ti, tj), (ui, uj)))
        kin += bracket(si, uj, CROSS_S) + bracket(sj, ui, CROSS_S)
        kin += bracket(ti, uj, CROSS_T) + bracket(tj, ui, CROSS_T)
        power = sum(terms[i]) + sum(terms[j])
        # One electron at the nucleus: s = t = u = r of the other one.
        density = mp.mpf(factorial(power + 2)) / mp.mpf(2)**(power + 3)
        for matrix, value in ((overlap, bracket(fi, fj, VOLUME)),
                              (kinetic, kin),
                              (potential, bracket(fi, fj, POTENTIAL)),
                              (contact, density)):
            matrix[i, j] = matrix[j, i] = value
to_orthonormal = mp.inverse(mp.cholesky(overlap))


def orthonormal(matrix):
    changed = to_orthonormal * matrix * to_orthonormal.T
    return np.array([[float(changed[i, j]) for j in range(size)]
                     for i in range(size)])


T, V, D = orthonormal(kinetic), orthonormal(potential), orthonormal(contact)


def helium(degree):
    """Lowest energy with all terms up to a total degree, k optimized."""
    n = sum(1 for term in terms if sum(term) <= degree)

    def lowest(k):
        return np.linalg.eigvalsh(k * k * T[:n, :n] + k * V[:n, :n])[0]
    k = minimize_scalar(lowest, bounds=(1.2, 3.5), method='bounded',
                        options={'xatol': 1e-8}).x
    values, vectors = np.linalg.eigh(k * k * T[:n, :n] + k * V[:n, :n])
    c = vectors[:, 0]
    rho = 4 / np.pi * k**3 * (c @ D[:n, :n] @ c)
    return values[0], rho, k * k * (c @ T[:n, :n] @ c), n


helium_runs = {g: helium(g) for g in (0, 1, 2, 3, 4, 5)}
E_He, rho_0, T_He, _ = helium_runs[MAX_DEGREE]
assert abs(helium_runs[0][0] + (27 / 16)**2) < 1e-9
assert abs(E_He - helium_runs[4][0]) < 5e-5
assert abs(T_He + E_He) < 1e-4  # virial theorem
C_exact = E_He - 2 * E_H
C_frozen = T[0, 0] + V[0, 0] - 2 * E_H
assert abs(C_frozen + 11 / 8) < 1e-12
assert C_zbl < C_exact < C_frozen

# ---------- Full CI for two electrons and two separated protons ----------
# All Gaussians sit at the midpoint, so R = 0 and R > 0 share one basis.
exponents = {0: 0.03 * 2.7**np.arange(14),
             1: 0.025 * 2.8**np.arange(7),
             2: 1.0 * 5.0**np.arange(4)}
basis = [[l, [float(x), 1.0]] for l in exponents for x in exponents[l]]
mol = gto.M(atom='He 0 0 0', basis={'He': basis}, unit='Bohr', verbose=0)
ang = np.concatenate([np.full(len(exponents[l]) * (2 * l + 1), l)
                      for l in exponents])
s_val, s_vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = (s_vec / np.sqrt(s_val)) @ s_vec.T
eri = mol.intor('int2e')
for _ in range(4):
    eri = np.tensordot(eri, X, axes=(0, 0))
identity = np.eye(len(ang))


@lru_cache(None)
def ci_energy(R, triplet=False, lmax=2):
    """Lowest even singlet or odd triplet electronic energy."""
    h = mol.intor('int1e_kin')
    for z in (-R / 2, R / 2):
        with mol.with_rinv_origin((0.0, 0.0, z)):
            h = h - mol.intor('int1e_rinv')
    h = X.T @ h @ X
    p, q = np.triu_indices(len(ang), 1 if triplet else 0)
    keep = (ang[p] + ang[q]) % 2 == int(triplet)
    keep &= np.maximum(ang[p], ang[q]) <= lmax
    p, q = p[keep], q[keep]
    P, Q = p[:, None], q[:, None]

    def element(r, s):
        return (h[P, r] * identity[Q, s] + identity[P, r] * h[Q, s]
                + eri[P, r, Q, s])
    sign = -1 if triplet else 1
    norm = np.where(p == q, np.sqrt(2), 1.0)
    H = (element(p, q) + sign * element(q, p)) / np.outer(norm, norm)
    return float(eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0])


E_ci = ci_energy(0.0)
assert 0 < E_ci - E_He < 0.005  # finite Gaussian basis lies above
rise_small = ci_energy(0.025) - E_ci
rise_large = ci_energy(0.05) - E_ci
quadratic_ci = 2 * rise_small / 0.025**2 - rise_large / 0.05**2
quadratic_formula = np.pi * rho_0 / 3
# Tolerance: remaining R^2 relative terms and Gaussian nuclear cusp.
assert abs(quadratic_ci / quadratic_formula - 1) < 0.05
assert 3.4 < rise_large / rise_small < 4.1  # a linear law would give 2

E_triplet = ci_energy(0.0, True)
triplet_basis_shift = E_triplet - ci_energy(0.0, True, 1)
assert abs(triplet_basis_shift) < 0.003
assert E_triplet < -2 - 1 / 8  # below a fully screened 2p electron
C_triplet = E_triplet - 2 * E_H
C_mean = (C_exact + 3 * C_triplet) / 4

# ---------- Head-on collision ----------
# The nuclei move classically on one adiabatic curve. The triplet's
# rotational energy, which moves its turning point outward, is left out.
E_lab_eV = 1000.0
E_cm = E_lab_eV / 2 / HARTREE_EV
R_zbl = brentq(lambda R: v_zbl(R) - E_cm, 1e-4, 1.0)


def turning_point(constant, triplet):
    """Coulomb plus constant plus the CI change of electronic energy."""
    R = 1 / (E_cm - constant)
    for _ in range(2):
        shift = ci_energy(R, triplet) - ci_energy(0.0, triplet)
        R = 1 / (E_cm - constant - shift)
    return R, shift


R_singlet, shift_singlet = turning_point(C_exact, False)
R_triplet, shift_triplet = turning_point(C_triplet, True)
shift_l1 = ci_energy(R_singlet, False, 1) - ci_energy(0.0, False, 1)
shift_l2 = ci_energy(R_singlet) - E_ci
assert abs(shift_l2 - shift_l1) < 0.005
beyond_zbl = v_zbl(R_singlet) - 1 / R_singlet
beyond_exact = C_exact + shift_l2
assert R_zbl < R_singlet < R_triplet
assert abs(beyond_zbl - beyond_exact) < abs(C_zbl - C_exact)

mass_H = const.m_p + const.m_e
speed_au = np.sqrt(2 * E_lab_eV * const.e / mass_H) / (const.alpha * const.c)
speed_electron = np.sqrt(T_He)
thermal_eV = const.k * 1000 / const.e
mass_effect = abs(E_He) * const.m_e / const.m_p
relativity = const.alpha**2 * 2**4


def show(label, value, unit, digits=4):
    print(f'{label}: {value:.{digits}f} {unit}')


show('ZBL screening length a', a_zbl, 'bohr')
show('ZBL phi(0)', phi0, '(dimensionless)', 5)
show("ZBL phi'(0)", phi1, '(dimensionless)', 5)
show('ZBL constant', C_zbl, 'hartree')
show('ZBL constant', C_zbl * HARTREE_EV, 'eV', 2)
show('ZBL linear coefficient', slope_zbl, 'hartree/bohr', 3)
for g, run in helium_runs.items():
    show(f'He energy, degree {g}, {run[3]} terms', run[0], 'hartree', 6)
show('He energy shift, degree 4 to 5', E_He - helium_runs[4][0],
     'hartree', 7)
show('Frozen-density constant', C_frozen, 'hartree')
show('Singlet united-atom constant', C_exact, 'hartree')
show('Singlet united-atom constant', C_exact * HARTREE_EV, 'eV', 2)
show('ZBL minus singlet constant', C_zbl - C_exact, 'hartree')
show('ZBL minus singlet constant', (C_zbl - C_exact) * HARTREE_EV, 'eV', 2)
show('Ratio ZBL/singlet constant', C_zbl / C_exact, '(dimensionless)', 3)
show('United-atom energy implied by ZBL', C_zbl + 2 * E_H, 'hartree')
show("phi'(0) needed for singlet", C_exact * a_zbl, '(dimensionless)')
show('He density at nucleus', rho_0, 'bohr^-3', 3)
show('Quadratic coefficient, density', quadratic_formula,
     'hartree/bohr^2', 3)
show('Quadratic coefficient, CI', quadratic_ci, 'hartree/bohr^2', 3)
show('CI rise ratio, R=0.05 over R=0.025 bohr', rise_large / rise_small,
     '(dimensionless)', 3)
show('He energy, Gaussian CI', E_ci, 'hartree')
show('He 2 triplet P energy, CI', E_triplet, 'hartree')
show('Triplet energy shift on adding d', triplet_basis_shift, 'hartree', 5)
show('Triplet constant', C_triplet, 'hartree', 3)
show('Spin-averaged constant', C_mean, 'hartree', 3)
show('Projectile energy', E_lab_eV, 'eV', 0)
show('Centre-of-mass energy', E_cm * HARTREE_EV, 'eV', 0)
show('Centre-of-mass energy', E_cm, 'hartree', 3)
show('Closest approach, ZBL', R_zbl * BOHR_NM, 'nm', 6)
show('Closest approach, singlet', R_singlet * BOHR_NM, 'nm', 6)
show('Closest approach, singlet', R_singlet, 'bohr', 5)
show('Closest approach, triplet', R_triplet * BOHR_NM, 'nm', 6)
show('ZBL closest-approach error, singlet',
     100 * (R_zbl / R_singlet - 1), 'percent', 2)
show('ZBL closest-approach error, triplet',
     100 * (R_zbl / R_triplet - 1), 'percent', 2)
show('Beyond Coulomb at singlet turning point, ZBL', beyond_zbl, 'hartree')
show('Beyond Coulomb there, singlet', beyond_exact, 'hartree')
show('Singlet finite-R shift', shift_singlet, 'hartree', 5)
show('Change of that shift on adding d', shift_l2 - shift_l1, 'hartree', 5)
show('Triplet finite-R shift', shift_triplet, 'hartree', 5)
show('ZBL pole remainder there', (phi0 - 1) / R_singlet, 'hartree', 5)
show('Atom speed', speed_au, 'atomic units', 3)
show('Electron rms speed in He', speed_electron, 'atomic units', 3)
show('Atom/electron speed ratio', speed_au / speed_electron,
     '(dimensionless)', 3)
show('Thermal energy kT at 1000 K', thermal_eV, 'eV', 3)
show('Nuclear-mass effect, singlet, overestimate', mass_effect, 'hartree', 5)
show('Relativistic effect, singlet, overestimate', relativity, 'hartree', 5)
print('done: every assertion held')
```

It prints:

```
ZBL screening length a: 0.4427 bohr
ZBL phi(0): 1.00007 (dimensionless)
ZBL phi'(0): -1.18081 (dimensionless)
ZBL constant: -2.6673 hartree
ZBL constant: -72.58 eV
ZBL linear coefficient: 6.024 hartree/bohr
He energy, degree 0, 1 terms: -2.847656 hartree
He energy, degree 1, 3 terms: -2.891232 hartree
He energy, degree 2, 7 terms: -2.903426 hartree
He energy, degree 3, 13 terms: -2.903640 hartree
He energy, degree 4, 22 terms: -2.903714 hartree
He energy, degree 5, 34 terms: -2.903721 hartree
He energy shift, degree 4 to 5: -0.0000070 hartree
Frozen-density constant: -1.3750 hartree
Singlet united-atom constant: -1.9037 hartree
Singlet united-atom constant: -51.80 eV
ZBL minus singlet constant: -0.7636 hartree
ZBL minus singlet constant: -20.78 eV
Ratio ZBL/singlet constant: 1.401 (dimensionless)
United-atom energy implied by ZBL: -3.6673 hartree
phi'(0) needed for singlet: -0.8428 (dimensionless)
He density at nucleus: 3.619 bohr^-3
Quadratic coefficient, density: 3.789 hartree/bohr^2
Quadratic coefficient, CI: 3.801 hartree/bohr^2
CI rise ratio, R=0.05 over R=0.025 bohr: 3.811 (dimensionless)
He energy, Gaussian CI: -2.9025 hartree
He 2 triplet P energy, CI: -2.1326 hartree
Triplet energy shift on adding d: -0.00025 hartree
Triplet constant: -1.133 hartree
Spin-averaged constant: -1.325 hartree
Projectile energy: 1000 eV
Centre-of-mass energy: 500 eV
Centre-of-mass energy: 18.375 hartree
Closest approach, ZBL: 0.002547 nm
Closest approach, singlet: 0.002611 nm
Closest approach, singlet: 0.04933 bohr
Closest approach, triplet: 0.002714 nm
ZBL closest-approach error, singlet: -2.44 percent
ZBL closest-approach error, triplet: -6.14 percent
Beyond Coulomb at singlet turning point, ZBL: -2.3963 hartree
Beyond Coulomb there, singlet: -1.8953 hartree
Singlet finite-R shift: 0.00843 hartree
Change of that shift on adding d: -0.00006 hartree
Triplet finite-R shift: 0.00627 hartree
ZBL pole remainder there: 0.00142 hartree
Atom speed: 0.200 atomic units
Electron rms speed in He: 1.704 atomic units
Atom/electron speed ratio: 0.117 (dimensionless)
Thermal energy kT at 1000 K: 0.086 eV
Nuclear-mass effect, singlet, overestimate: 0.00158 hartree
Relativistic effect, singlet, overestimate: 0.00085 hartree
done: every assertion held
```
